# Loop Remanence Is Not Necessarily Polarization Retained at Zero Field: a program that tests the result

```python
"""Loop remanence versus polarization retained until a delayed read.

Result under test: for thermally activated two-state regions, a field ramp
ending at zero with rate s is equivalent to waiting at zero field for the
age t_s = E_a/s. A delayed read has age t_s + delay. For a Gaussian spread
sigma of frozen internal fields,
    P(age) = P_s erf(h/(sqrt(2) sigma)),
    h(age) = E_a (ln(1/(k0 age)) - Euler gamma).
P_s: spontaneous polarization; E_a = kT/(P_s v), v: activation volume;
k0 = nu exp(-W/kT): switching rate at zero local field; W: barrier.
Working units: MV/cm, uC/cm2, s. Positive field favours the up state.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import erf

P_S = 20.0               # uC/cm2
VOLUME = 6.5e-27         # m3
ATTEMPT = 1.0e12         # 1/s
E_MAX = 3.0              # MV/cm
FREQUENCY = 1.0e4        # Hz
THICKNESS = 10e-9        # m
EPS_R = 30.0
RATE = 4 * E_MAX * FREQUENCY
MV_CM = 1e8              # V/m in one MV/cm
UC_CM2 = 1e-2            # C/m2 in one uC/cm2


class Film:
    """Ensemble of regions; n is the up fraction at each internal field."""

    def __init__(self, barrier=1.3, temperature=300.0, sigma=0.5, depol=0.0):
        kt = const.k * temperature
        self.ea = kt / (P_S * UC_CM2 * VOLUME) / MV_CM
        self.b = barrier * const.e / kt
        self.k0 = ATTEMPT * np.exp(-self.b)
        self.sigma, self.depol = sigma, depol
        if sigma > 0:
            self.bias = np.linspace(-5 * sigma, 5 * sigma, 601)
            weight = np.exp(-0.5 * (self.bias / sigma) ** 2)
        else:
            self.bias, weight = np.array([0.0]), np.array([1.0])
        self.weight = weight / weight.sum()

    def polarization(self, n):
        return P_S * (2 * self.weight @ n - 1)

    def step(self, n, field, dt):
        """Exact solution of the master equation at constant field."""
        local = field + self.bias
        if self.depol:
            local = local - self.depol * self.polarization(n) / P_S
        x = local / self.ea
        up = ATTEMPT * np.exp(-np.maximum(self.b - x, 0))
        down = ATTEMPT * np.exp(-np.maximum(self.b + x, 0))
        total = up + down
        equilibrium = up / total
        return equilibrium + (n - equilibrium) * np.exp(-total * dt)

    def ramp(self, n, start, stop, rate):
        count = int(np.ceil(abs(stop - start) / (self.ea / 20)))
        edges = np.linspace(start, stop, count + 1)
        dt = abs(stop - start) / count / rate
        trace = [self.polarization(n)]
        for middle in 0.5 * (edges[1:] + edges[:-1]):
            n = self.step(n, middle, dt)
            trace.append(self.polarization(n))
        return n, edges, np.array(trace)

    def write(self, sign, rate):
        """Start in the opposite state, ramp to the peak and back to zero."""
        n = np.full(self.bias.size, 0.0 if sign > 0 else 1.0)
        n = self.ramp(n, 0.0, sign * E_MAX, rate)[0]
        return self.ramp(n, sign * E_MAX, 0.0, rate)[0]

    def hold(self, n, delay):
        times = np.concatenate(([0.0], np.geomspace(1e-9, delay, 200)))
        for dt in np.diff(times):
            n = self.step(n, 0.0, dt)
        return n

    def loop(self, rate):
        """Return half the loop opening at zero field and further loop data."""
        n_plus = self.write(+1, rate)
        n, field, trace = self.ramp(n_plus, 0.0, -E_MAX, rate)
        n_minus = self.ramp(n, -E_MAX, 0.0, rate)[0]
        opening = self.polarization(n_plus) - self.polarization(n_minus)
        coercive = -np.interp(0.0, trace[::-1], field[::-1])
        slope = np.max(np.abs(np.diff(trace) / np.diff(field)))
        return opening / 2, n_plus, coercive, slope

    def front(self, age):
        return self.ea * (np.log(1 / (self.k0 * age)) - np.euler_gamma)

    def formula(self, age):
        return P_S * erf(self.front(age) / (np.sqrt(2) * self.sigma))


film = Film()
age_loop = film.ea / RATE

# Single regions: stiff integration of the master equation against the age rule.
def survival(opposing, delay):
    def slope(t, n, ramping):
        applied = E_MAX - RATE * t if ramping else 0.0
        x = (applied - opposing) / film.ea
        return film.k0 * (np.exp(x) * (1 - n) - np.exp(-x) * n)
    duration = E_MAX / RATE
    options = dict(method="Radau", rtol=1e-8, atol=1e-10)
    n = solve_ivp(slope, (0, duration), [1.0], args=(True,),
                  max_step=duration / 200, **options).y[:, -1]
    if delay > 0:
        n = solve_ivp(slope, (0, delay), n, args=(False,), **options).y[:, -1]
    return n[0]

single = []
for delay in (0.0, 2 * age_loop, 1.0):
    opposing = film.ea * np.log(0.7 / (film.k0 * (age_loop + delay)))
    numeric = survival(opposing, delay)
    predicted = np.exp(-film.k0 * np.exp(opposing / film.ea) * (age_loop + delay))
    assert abs(numeric - predicted) < 1e-4
    single.append((delay, opposing, numeric))

# Complete loop of the ensemble, then delays.
p_loop, n_loop, e_c, p_slope = film.loop(RATE)
assert abs(p_loop - film.formula(age_loop)) < 0.08   # finite width of the front
assert abs(e_c - film.front(age_loop)) < 0.005
delays = (1e-6, 1e-3, 1.0, 1e3)
retained = [film.polarization(film.hold(n_loop, t)) for t in delays]
for t, p in zip(delays, retained):
    assert abs(p - film.formula(age_loop + t)) < 0.08
p_1s = retained[2]
assert p_1s < 0.9 * p_loop

# Loss per decade around one second.
decade = (film.polarization(film.hold(n_loop, 10 ** -0.5))
          - film.polarization(film.hold(n_loop, 10 ** 0.5)))
z = film.front(1.0) / film.sigma
density = np.exp(-z * z / 2) / (np.sqrt(2 * np.pi) * film.sigma)
decade_formula = 2 * P_S * density * film.ea * np.log(10)
assert abs(decade / decade_formula - 1) < 0.02

# The loss must come from regions whose internal field opposes the up state.
loss = film.weight * (n_loop - film.hold(n_loop, 1.0))
opposing_share = loss[film.bias < 0].sum() / loss.sum()
assert opposing_share > 0.999

# Delayed pulse reads after writing up and down.
dielectric = const.epsilon_0 * EPS_R * E_MAX * MV_CM / UC_CM2
charges, tops = [], []
for sign in (+1, -1):
    n_wait = film.hold(film.write(sign, RATE), 1.0)
    n_top = film.ramp(n_wait, 0.0, E_MAX, RATE)[0]
    tops.append(film.polarization(n_top))
    charges.append(tops[-1] - film.polarization(n_wait) + dielectric)
q_same, q_opposite = charges
assert abs(tops[0] - tops[1]) < 0.01
assert abs((q_opposite - q_same) / 2 - film.formula(1.0 + age_loop)) < 0.08
assert abs((q_opposite - q_same) / 2 - p_1s) < 0.01

# A slow loop with the same age as the one-second delayed read.
slow_rate = film.ea / (age_loop + 1.0)
slow_period = 4 * E_MAX / slow_rate
p_slow = film.loop(slow_rate)[0]
assert abs(p_slow - p_1s) < 0.01

# Limiting cases: a retaining film and a volatile film, both with open loops.
narrow = Film(sigma=0.1)
narrow_loop, n_narrow = narrow.loop(RATE)[:2]
narrow_1s = narrow.polarization(narrow.hold(n_narrow, 1.0))
assert narrow_1s / narrow_loop > 0.999
volatile = Film(barrier=0.6, sigma=0.0)
volatile_loop, n_volatile, volatile_ec, _ = volatile.loop(RATE)
volatile_1s = volatile.polarization(volatile.hold(n_volatile, 1.0))
assert volatile_loop > 0.99 * P_S and abs(volatile_1s) < 1e-3 * P_S

# Sizes of neglected effects.
layer = 0.2e-9
depol = (P_S * UC_CM2 * layer / (const.epsilon_0 * EPS_R * THICKNESS)) / MV_CM
coupled = Film(depol=depol)
coupled_loop, n_coupled = coupled.loop(RATE)[:2]
coupled_1s = coupled.polarization(coupled.hold(n_coupled, 1.0))
assert coupled_1s < p_1s
hot = Film(temperature=358.0)
hot_loop, n_hot = hot.loop(RATE)[:2]
hot_1s = hot.polarization(hot.hold(n_hot, 1.0))
assert hot_1s < p_1s
j_peak = 1e-4            # A/cm2, rough ohmic leakage at the peak field

def false_remanence(period):
    """Half the charge conducted in one positive half cycle, uC/cm2."""
    t = np.linspace(0, period / 2, 2001)
    current = j_peak * (1 - np.abs(4 * t / period - 1))
    return 0.5e6 * np.sum((current[1:] + current[:-1]) / 2 * np.diff(t))

leak_fast, leak_slow = false_remanence(1 / FREQUENCY), false_remanence(slow_period)
assert abs(leak_slow / (1e6 * j_peak * slow_period / 8) - 1) < 1e-5
assert leak_fast < 0.01 * p_loop and leak_slow > p_loop
area, resistance, breakdown = 2.5e-5, 50.0, 4.0    # cm2, ohm, MV/cm (rough)
current = area * 1e-6 * RATE * (p_slope + dielectric / E_MAX)
drop = 1e3 * current * resistance
voltage = E_MAX * MV_CM * THICKNESS
assert drop < 10 * voltage   # below one percent of the peak voltage, in mV

print(f"Spontaneous polarization: {P_S:.1f} uC/cm2")
print(f"Film thickness: {THICKNESS*1e9:.1f} nm; peak voltage: {voltage:.2f} V")
print(f"Peak field: {E_MAX:.2f} MV/cm; loop frequency: {FREQUENCY/1e3:.1f} kHz")
print(f"Sweep rate: {RATE:.3e} MV/cm/s")
print(f"Temperature: 300 K; barrier: 1.30 eV = {film.b:.2f} kT")
print(f"Attempt rate: {ATTEMPT:.1e} 1/s; activation volume: {VOLUME*1e27:.2f} nm3")
print(f"Internal-field width sigma: {film.sigma:.2f} MV/cm")
print(f"Activation field E_a: {film.ea:.5f} MV/cm")
print(f"Zero-field rate k0: {film.k0:.3e} 1/s; 1/k0: {1/film.k0:.3e} s")
print(f"Effective age of loop: {age_loop*1e6:.4f} us")
print(f"Loop period / effective age: {1/FREQUENCY/age_loop:.1f}")
for delay, opposing, value in single:
    print(f"One region, delay {delay:.3e} s, opposing field {opposing:.4f} MV/cm: "
          f"survival {value:.5f}")
print(f"Loop front field: {film.front(age_loop):.4f} MV/cm")
print(f"Loop coercive field, simulated: {e_c:.4f} MV/cm")
print(f"Loop remanence, simulated: {p_loop:.3f} uC/cm2")
print(f"Loop remanence, formula: {film.formula(age_loop):.3f} uC/cm2")
for t, p in zip(delays, retained):
    print(f"Delay {t:.0e} s: front {film.front(age_loop+t):.4f} MV/cm; retained "
          f"{p:.3f}, formula {film.formula(age_loop+t):.3f} uC/cm2")
print(f"Retained after 1 s / loop remanence: {p_1s/p_loop:.4f}")
print(f"Loss per decade near 1 s: simulated {decade:.3f}, "
      f"formula {decade_formula:.3f} uC/cm2")
print(f"Share of loss from opposing internal fields: {opposing_share:.6f}")
print(f"Dielectric charge at read peak: {dielectric:.3f} uC/cm2")
print(f"Read charge after 1 s, same state: {q_same:.3f} uC/cm2")
print(f"Read charge after 1 s, opposite state: {q_opposite:.3f} uC/cm2")
print(f"Half the charge difference: {(q_opposite-q_same)/2:.3f} uC/cm2")
print(f"Slow-loop period for age 1 s: {slow_period:.1f} s")
print(f"Slow-loop remanence without leakage: {p_slow:.3f} uC/cm2")
print(f"Narrow film, sigma {narrow.sigma:.2f} MV/cm: loop {narrow_loop:.3f}, "
      f"after 1 s {narrow_1s:.3f} uC/cm2")
print(f"Volatile film, barrier 0.60 eV, sigma 0: k0 {volatile.k0:.2f} 1/s")
print(f"Volatile film: loop {volatile_loop:.3f}, after 1 s "
      f"{abs(volatile_1s):.3f} uC/cm2; coercive field {volatile_ec:.3f} MV/cm")
print(f"Interface layer {layer*1e9:.2f} nm, relative permittivity {EPS_R:.0f}: "
      f"depolarizing field {depol:.3f} MV/cm")
print(f"With depolarization feedback: loop {coupled_loop:.3f}, "
      f"after 1 s {coupled_1s:.3f} uC/cm2")
print(f"At 358 K: loop {hot_loop:.3f}, after 1 s {hot_1s:.3f} uC/cm2")
print(f"Rough peak leakage: {j_peak:.1e} A/cm2")
print(f"False remanence from leakage: fast loop {leak_fast:.5f}, "
      f"slow loop {leak_slow:.1f} uC/cm2")
print(f"Capacitor area: {area*1e8:.0f} um2; series resistance: {resistance:.0f} ohm")
print(f"Largest series voltage drop: {drop:.2f} mV")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm; "
      f"peak field / breakdown field: {E_MAX/breakdown:.2f}")
print("every check passed")
```

It prints:

```
Spontaneous polarization: 20.0 uC/cm2
Film thickness: 10.0 nm; peak voltage: 3.00 V
Peak field: 3.00 MV/cm; loop frequency: 10.0 kHz
Sweep rate: 1.200e+05 MV/cm/s
Temperature: 300 K; barrier: 1.30 eV = 50.29 kT
Attempt rate: 1.0e+12 1/s; activation volume: 6.50 nm3
Internal-field width sigma: 0.50 MV/cm
Activation field E_a: 0.03186 MV/cm
Zero-field rate k0: 1.449e-10 1/s; 1/k0: 6.903e+09 s
Effective age of loop: 0.2655 us
Loop period / effective age: 376.6
One region, delay 0.000e+00 s, opposing field 1.1929 MV/cm: survival 0.49659
One region, delay 5.310e-07 s, opposing field 1.1579 MV/cm: survival 0.49659
One region, delay 1.000e+00 s, opposing field 0.7105 MV/cm: survival 0.49659
Loop front field: 1.1859 MV/cm
Loop coercive field, simulated: 1.1859 MV/cm
Loop remanence, simulated: 19.638 uC/cm2
Loop remanence, formula: 19.646 uC/cm2
Delay 1e-06 s: front 1.1361 MV/cm; retained 19.529, formula 19.539 uC/cm2
Delay 1e-03 s: front 0.9235 MV/cm; retained 18.687, formula 18.705 uC/cm2
Delay 1e+00 s: front 0.7034 MV/cm; retained 16.782, formula 16.811 uC/cm2
Delay 1e+03 s: front 0.4833 MV/cm; retained 13.294, formula 13.326 uC/cm2
Retained after 1 s / loop remanence: 0.8546
Loss per decade near 1 s: simulated 0.874, formula 0.870 uC/cm2
Share of loss from opposing internal fields: 1.000000
Dielectric charge at read peak: 7.969 uC/cm2
Read charge after 1 s, same state: 11.181 uC/cm2
Read charge after 1 s, opposite state: 44.745 uC/cm2
Half the charge difference: 16.782 uC/cm2
Slow-loop period for age 1 s: 376.6 s
Slow-loop remanence without leakage: 16.782 uC/cm2
Narrow film, sigma 0.10 MV/cm: loop 20.000, after 1 s 20.000 uC/cm2
Volatile film, barrier 0.60 eV, sigma 0: k0 83.26 1/s
Volatile film: loop 19.999, after 1 s 0.000 uC/cm2; coercive field 0.330 MV/cm
Interface layer 0.20 nm, relative permittivity 30: depolarizing field 0.151 MV/cm
With depolarization feedback: loop 19.237, after 1 s 15.142 uC/cm2
At 358 K: loop 19.424, after 1 s 14.165 uC/cm2
Rough peak leakage: 1.0e-04 A/cm2
False remanence from leakage: fast loop 0.00125, slow loop 4707.9 uC/cm2
Capacitor area: 2500 um2; series resistance: 50 ohm
Largest series voltage drop: 5.17 mV
Rough breakdown field: 4.0 MV/cm; peak field / breakdown field: 0.75
every check passed
```
